# Why Empty Pores Soften a Solid but Leave Its Thermal Expansion Unchanged: a program that tests the result

```python
# Result under test: a connected homogeneous isotropic solid with empty pores,
# heated uniformly with all surfaces free, moves as u = alpha*dT*x, so its free
# expansion coefficient is that of the dense solid, while its moduli fall by
# at least the fraction phi, the porosity.
# Symbols: E, nu, K, G, lam = Young, Poisson, bulk, shear, Lame constants of the
# solid (GPa); alpha = linear expansion coefficient (1/K); dT = heating (K);
# a, b = inner and outer radius of a hollow sphere (nm); C11, C12 = effective
# stiffnesses of a cubic pore array (GPa). Note 1 N/m = 1 GPa nm.
from itertools import product
import numpy as np
from scipy import constants, ndimage
from scipy.sparse import coo_matrix

E, nu, alpha, alpha_sub = 16.0, 0.25, 12e-6, 3e-6
T_cold, T_hot, phi, a = 300.0, 600.0, 0.30, 1.0
dT = T_hot - T_cold
K = E / (3 * (1 - 2 * nu))
G = E / (2 * (1 + nu))
lam = K - 2 * G / 3

# ---------- three-dimensional finite elements on unit voxels ----------
CORNERS = np.array(list(product((0, 1), repeat=3)))


def element_matrices():
    signs = 2 * CORNERS - 1
    trace = np.array([1.0, 1, 1, 0, 0, 0])
    law = lam * np.outer(trace, trace) + G * np.diag([2.0, 2, 2, 1, 1, 1])
    stiffness, dilation = np.zeros((24, 24)), np.zeros(24)
    for point in product((-1 / np.sqrt(3), 1 / np.sqrt(3)), repeat=3):
        factors = 1 + signs * np.array(point)
        grad = np.empty((8, 3))
        for i in range(3):
            j, k = (i + 1) % 3, (i + 2) % 3
            grad[:, i] = signs[:, i] * factors[:, j] * factors[:, k] / 4
        B = np.zeros((6, 24))
        for i in range(3):
            B[i, i::3] = grad[:, i]
        for row, (i, j) in enumerate(((1, 2), (0, 2), (0, 1)), start=3):
            B[row, i::3] = grad[:, j]
            B[row, j::3] = grad[:, i]
        stiffness += B.T @ law @ B / 8
        dilation += B.T @ trace / 8
    return stiffness, dilation


KE, DILATION = element_matrices()


def conjugate_gradient(A, rhs):
    x, r = np.zeros_like(rhs), rhs.copy()
    inverse_diagonal = 1 / A.diagonal()
    z = inverse_diagonal * r
    d, rz = z.copy(), r @ z
    target = 1e-10 * np.linalg.norm(rhs)
    for _ in range(6000):
        Ad = A @ d
        step = rz / (d @ Ad)
        x += step * d
        r -= step * Ad
        if np.linalg.norm(r) < target:
            return x
        z = inverse_diagonal * r
        rz_new = r @ z
        d = z + (rz_new / rz) * d
        rz = rz_new
    raise RuntimeError("conjugate gradient did not converge")


def grid_positions(n):
    return np.array(list(product(range(n + 1), repeat=3)), dtype=float)


def solve_body(solid, alpha_map, heating, fixed, values):
    """Displacements, support forces and mask of nodes that touch solid."""
    n = solid.shape[0]
    size = 3 * (n + 1) ** 3
    cells = np.argwhere(solid)
    strides = np.array([(n + 1) ** 2, n + 1, 1])
    nodes = (cells[:, None, :] + CORNERS) @ strides
    dofs = (3 * nodes[:, :, None] + np.arange(3)).reshape(-1, 24)
    rows = np.repeat(dofs, 24, axis=1).ravel()
    cols = np.tile(dofs, (1, 24)).ravel()
    data = np.tile(KE.ravel(), len(cells))
    A = coo_matrix((data, (rows, cols)), shape=(size, size)).tocsr()
    thermal = 3 * K * heating * alpha_map[solid][:, None] * DILATION
    load = np.bincount(dofs.ravel(), weights=thermal.ravel(), minlength=size)
    u = np.zeros(size)
    u[fixed] = values
    active = A.diagonal() > 0
    used = active.reshape(-1, 3)[:, 0].copy()
    active[fixed] = False
    free = np.flatnonzero(active)
    rhs = load[free] - (A @ u)[free]
    u[free] = conjugate_gradient(A[free][:, free], rhs)
    return u.reshape(-1, 3), (A @ u - load).reshape(-1, 3), used


def mean_stress(solid, strain, heating):
    """Mean normal stresses of the mirror-repeated cell at given mean strain."""
    n = solid.shape[0]
    X = grid_positions(n)
    on_face = (X == 0) | (X == n)
    fixed = np.flatnonzero(on_face.ravel())
    values = (X * np.asarray(strain)).ravel()[fixed]
    alpha_map = np.full(solid.shape, alpha)
    force = solve_body(solid, alpha_map, heating, fixed, values)[1]
    return np.array([force[X[:, i] == n, i].sum() for i in range(3)]) / n**2


# ---------- free heating of a body with irregular pores ----------
n = 12
centres = np.indices((n, n, n)) + 0.5
solid = np.ones((n, n, n), bool)
for x, y, z, radius in ((4, 4, 4, 2.6), (7.5, 5, 6, 2.4), (5, 8.5, 8, 2.3),
                        (9, 9, 3.5, 2.2), (8.5, 3, 10.5, 2.2)):
    offset = centres - np.array([x, y, z]).reshape(3, 1, 1, 1)
    solid &= (offset**2).sum(axis=0) > radius**2
solid[1:6, 10, 2:10] = False                      # a slit-shaped pore
labels, _ = ndimage.label(solid)
solid = labels == np.argmax(np.bincount(labels.ravel())[1:]) + 1
phi_irregular = 1 - solid.mean()

X = grid_positions(n)
corner_x, corner_y = 3 * n * (n + 1) ** 2, 3 * n * (n + 1)
pins = np.array([0, 1, 2, corner_x + 1, corner_x + 2, corner_y + 2])
uniform = np.full(solid.shape, alpha)
u, _, used = solve_body(solid, uniform, dT, pins, 0.0)
scale = alpha * dT * n
error_empty = np.abs(u - alpha * dT * X)[used].max() / scale
assert error_empty < 1e-6
# control: the same pores filled with a solid of threefold expansion
plugged = np.where(solid, alpha, 3 * alpha)
u, _, used = solve_body(np.ones_like(solid), plugged, dT, pins, 0.0)
error_filled = np.abs(u - alpha * dT * X)[used].max() / scale
assert error_filled > 0.05
K_irregular = mean_stress(solid, [1e-3] * 3, 0.0).mean() / 3e-3
assert K_irregular < (1 - phi_irregular) * K

# ---------- sphere by minimising its radial energy ----------


def sphere_strains(r, heating=0.0, pull=0.0, gas=0.0, surface=0.0,
                   softness=1.0, expansion=alpha):
    """Relative growth of inner and outer radius; energies divided by 4 pi."""
    count = len(r) - 1
    softness = np.broadcast_to(softness, count)
    expansion = np.broadcast_to(expansion, count)
    A, load = np.zeros((count + 1, count + 1)), np.zeros(count + 1)
    law = np.array([[lam + 2 * G, 2 * lam], [2 * lam, 4 * (lam + G)]])
    for i in range(count):
        h, mid = r[i + 1] - r[i], (r[i + 1] + r[i]) / 2
        B = np.array([[-1 / h, 1 / h], [0.5 / mid, 0.5 / mid]])
        weight = softness[i] * mid**2 * h
        A[i:i + 2, i:i + 2] += weight * B.T @ law @ B
        push = 3 * K * expansion[i] * heating * weight
        load[i:i + 2] += push * B.T @ np.array([1.0, 2.0])
    load[-1] += pull * r[-1] ** 2
    load[0] += gas * r[0] ** 2 - 2 * surface * r[0]   # gas work, area energy
    if r[0] == 0:
        u = np.r_[0.0, np.linalg.solve(A[1:, 1:], load[1:])]
        return np.nan, u[-1] / r[-1]
    u = np.linalg.solve(A, load)
    return u[0] / r[0], u[-1] / r[-1]


def K_shell(porosity):
    return K * (1 - porosity) / (1 + 3 * K * porosity / (4 * G))


b = a / phi ** (1 / 3)
layer = 0.2
shell = np.r_[np.linspace(a, a + layer, 201),
              np.linspace(a + layer, b, 301)[1:]]
inner, outer = sphere_strains(shell, heating=dT)
assert np.allclose([inner, outer], alpha * dT, rtol=1e-5)
pull = 0.01
K_numeric = pull / (3 * sphere_strains(shell, pull=pull)[1])
assert np.isclose(K_numeric, K_shell(phi), rtol=1e-4)

compliance_gap = (1 / K_shell(phi) - 1 / K) / 3
gas = constants.atm * (T_hot / T_cold - 1) * 1e-9
gas_strain = sphere_strains(shell, gas=gas)[1]
assert np.isclose(gas_strain, gas * compliance_gap, rtol=1e-3)
surface_slope = -5e-5                              # N/m per K, assumed
surface_change = surface_slope * dT
surface_strain = sphere_strains(shell, surface=surface_change)[1]
surface_formula = -2 * surface_change / a * compliance_gap
assert np.isclose(surface_strain, surface_formula, rtol=1e-3)
radius_one_percent = a * surface_strain / (0.01 * alpha * dT)
big_a = radius_one_percent
big = sphere_strains(shell * big_a / a, surface=surface_change)[1]
assert np.isclose(big, 0.01 * alpha * dT, rtol=1e-3)

wall_alpha = np.where(shell[:-1] < a + layer - 1e-9, 2 * alpha, alpha)
alpha_wall = sphere_strains(shell, heating=dT, expansion=wall_alpha)[1] / dT
layer_share = ((a + layer) ** 3 - a**3) / (b**3 - a**3)
assert np.isclose(alpha_wall, alpha * (1 + layer_share), rtol=1e-3)

# filler of fivefold expansion, made ever softer
ball = np.r_[np.linspace(0, a, 301), np.linspace(a, b, 201)[1:]]
in_core = ball[:-1] < a - 1e-9
filler_alpha = np.where(in_core, 5 * alpha, alpha)
filler = {}
for s in (1.0, 0.1, 0.001):
    soft = np.where(in_core, s, 1.0)
    filler[s] = sphere_strains(ball, heating=dT, softness=soft,
                               expansion=filler_alpha)[1] / dT
assert np.isclose(filler[1.0], alpha * (1 + 4 * phi), rtol=1e-3)
assert filler[1.0] > filler[0.1] > filler[0.001] > alpha
assert filler[0.001] < 1.01 * alpha

# ---------- porous film: simple cubic array, one octant of the cell ----------


def array_octant(n):
    distance2 = ((np.indices((n, n, n)) + 0.5) ** 2).sum(axis=0)
    return distance2 > (n * (6 * phi / np.pi) ** (1 / 3)) ** 2


def array_constants(octant):
    stress = mean_stress(octant, [1e-3, 0, 0], 0.0) / 1e-3
    C11, C12 = stress[0], stress[1:].mean()
    return C11, C12, C11 - 2 * C12**2 / (C11 + C12)


coarse, fine = array_octant(10), array_octant(20)
phi_coarse, phi_fine = 1 - coarse.mean(), 1 - fine.mean()
E_coarse = array_constants(coarse)[2]
C11, C12, E_film = array_constants(fine)
K_film = (C11 + 2 * C12) / 3
nu_film = C12 / (C11 + C12)
clamped = mean_stress(fine, [0, 0, 0], dT)
alpha_film = -clamped.mean() / (3 * K_film * dT)
assert np.isclose(alpha_film, alpha, rtol=1e-6)
assert K_film < (1 - phi_fine) * K and E_film < (1 - phi_fine) * E
# array and hollow sphere differ in geometry, and the pore is a staircase
assert abs(K_film / K_shell(phi_fine) - 1) < 0.08

M_dense = E / (1 - nu)
M_film = C11 + C12 - 2 * C12**2 / C11
stress_dense = M_dense * (alpha_sub - alpha) * dT
stress_film = M_film * (alpha_sub - alpha) * dT
normal_dense = alpha + 2 * nu / (1 - nu) * (alpha - alpha_sub)
normal_film = alpha + 2 * C12 / C11 * (alpha - alpha_sub)
bonded = mean_stress(fine, np.array([alpha_sub, alpha_sub, normal_film]) * dT,
                     dT)
assert np.allclose(bonded[:2], stress_film, rtol=1e-5)
assert abs(bonded[2]) < 1e-5 * abs(stress_film)

ppm = 1e6
print(f"Solid: Young modulus {E:.1f} GPa, Poisson ratio {nu:.2f}")
print(f"Solid: bulk modulus {K:.3f} GPa, shear modulus {G:.3f} GPa")
print(f"Solid expansion coefficient {alpha*ppm:.2f} ppm/K")
print(f"Substrate expansion coefficient {alpha_sub*ppm:.2f} ppm/K")
print(f"Heating from {T_cold:.0f} K to {T_hot:.0f} K, dT = {dT:.0f} K")
print(f"Free thermal strain alpha*dT = {100*alpha*dT:.3f} %")
print("-- body with irregular pores")
print(f"Porosity {phi_irregular:.4f}")
print(f"Largest relative misfit to alpha*dT*x, empty: {error_empty:.1e}")
print(f"Same, pores filled with 3*alpha solid: {error_filled:.3f}")
print(f"Bulk modulus ratio K*/K = {K_irregular/K:.4f}")
print(f"Volume bound 1-phi = {1-phi_irregular:.4f}")
print("-- hollow sphere")
print(f"Porosity {phi:.2f}, inner radius {a:.2f} nm, outer {b:.4f} nm")
print(f"Growth on heating: inner {100*inner:.4f} %, outer {100*outer:.4f} %")
print(f"K* from energy {K_numeric:.4f} GPa, formula {K_shell(phi):.4f} GPa")
print(f"K*/K = {K_shell(phi)/K:.4f}")
for s, value in filler.items():
    print(f"Filler 5*alpha, stiffness ratio {s:g}: {value*ppm:.3f} ppm/K")
print("-- porous film, cubic array of pores")
print(f"Porosity on grid {phi_fine:.4f} (coarse grid {phi_coarse:.4f})")
print(f"C11 = {C11:.3f} GPa, C12 = {C12:.3f} GPa")
print(f"Young modulus {E_film:.3f} GPa (coarse grid {E_coarse:.3f} GPa)")
print(f"Young modulus ratio {E_film/E:.4f}, bound {1-phi_fine:.4f}")
print(f"Bulk modulus {K_film:.3f} GPa, ratio {K_film/K:.4f}")
print(f"Hollow-sphere K* at this porosity {K_shell(phi_fine):.3f} GPa")
print(f"Poisson ratio {nu_film:.4f}")
print(f"Free expansion coefficient {alpha_film*ppm:.4f} ppm/K")
print(f"Biaxial modulus: dense {M_dense:.3f}, porous {M_film:.3f} GPa")
print(f"Bonded film stress, dense {1e3*stress_dense:.2f} MPa")
print(f"Bonded film stress, porous {1e3*stress_film:.2f} MPa")
print(f"Apparent normal expansion, dense {normal_dense*ppm:.3f} ppm/K")
print(f"Apparent normal expansion, porous {normal_film*ppm:.3f} ppm/K")
print("-- neglected effects, as shifts of the free coefficient")
print(f"Sealed gas: pressure rise {1e3*gas:.4f} MPa")
print(f"Sealed gas: shift {gas_strain/dT*ppm:.4f} ppm/K")
print(f"Surface stress slope (assumed) {1e3*surface_slope:.3f} mN/m/K")
print(f"Surface stress change {1e3*surface_change:.2f} mN/m")
print(f"Equivalent pore pressure {-2e3*surface_change/a:.2f} MPa")
print(f"Surface stress change, fixed moduli: {surface_strain/dT*ppm:.3f} ppm/K")
print(f"Pore radius where this shift is 1 %: {radius_one_percent:.1f} nm")
print(f"Wall layer {layer:.1f} nm with 2*alpha: share {layer_share:.4f}")
print(f"Wall layer: shift {(alpha_wall-alpha)*ppm:.3f} ppm/K")
print("tests ok")
```

Printed output:

```
Solid: Young modulus 16.0 GPa, Poisson ratio 0.25
Solid: bulk modulus 10.667 GPa, shear modulus 6.400 GPa
Solid expansion coefficient 12.00 ppm/K
Substrate expansion coefficient 3.00 ppm/K
Heating from 300 K to 600 K, dT = 300 K
Free thermal strain alpha*dT = 0.360 %
-- body with irregular pores
Porosity 0.1817
Largest relative misfit to alpha*dT*x, empty: 4.0e-10
Same, pores filled with 3*alpha solid: 0.755
Bulk modulus ratio K*/K = 0.6251
Volume bound 1-phi = 0.8183
-- hollow sphere
Porosity 0.30, inner radius 1.00 nm, outer 1.4938 nm
Growth on heating: inner 0.3600 %, outer 0.3600 %
K* from energy 5.4303 GPa, formula 5.4303 GPa
K*/K = 0.5091
Filler 5*alpha, stiffness ratio 1: 26.400 ppm/K
Filler 5*alpha, stiffness ratio 0.1: 15.789 ppm/K
Filler 5*alpha, stiffness ratio 0.001: 12.046 ppm/K
-- porous film, cubic array of pores
Porosity on grid 0.3001 (coarse grid 0.3050)
C11 = 10.415 GPa, C12 = 2.776 GPa
Young modulus 9.247 GPa (coarse grid 9.133 GPa)
Young modulus ratio 0.5779, bound 0.6999
Bulk modulus 5.323 GPa, ratio 0.4990
Hollow-sphere K* at this porosity 5.429 GPa
Poisson ratio 0.2104
Free expansion coefficient 12.0000 ppm/K
Biaxial modulus: dense 21.333, porous 11.712 GPa
Bonded film stress, dense -57.60 MPa
Bonded film stress, porous -31.62 MPa
Apparent normal expansion, dense 18.000 ppm/K
Apparent normal expansion, porous 16.798 ppm/K
-- neglected effects, as shifts of the free coefficient
Sealed gas: pressure rise 0.1013 MPa
Sealed gas: shift 0.0102 ppm/K
Surface stress slope (assumed) -0.050 mN/m/K
Surface stress change -15.00 mN/m
Equivalent pore pressure 30.00 MPa
Surface stress change, fixed moduli: 3.013 ppm/K
Pore radius where this shift is 1 %: 25.1 nm
Wall layer 0.2 nm with 2*alpha: share 0.3120
Wall layer: shift 3.744 ppm/K
tests ok
```
